MOS Admittance from One Complex Sparse Solve per Frequency

Before a MOS admittance solver is written, one must decide whether to eliminate the branch currents from the matrix or keep them as unknowns. On paper the two forms are equivalent. For the inverted capacitor treated below, at 23.4 mHz in double precision, the form that keeps them gives a conductance of +21.1 nS/cm², and the eliminated form, assembled as one nodal matrix, gives −0.23 nS/cm². A passive device cannot have the second value. It is rounding noise: another summation or pivot order gives another wrong number, of either sign, so a positive result is no proof of a correct one. The derivation shows where the digits go and how to keep them.

**Model and conventions**

The device is one-dimensional: gate, charge-free blocking oxide, silicon, ohmic back contact. Carriers obey Boltzmann statistics. Bulk Shockley-Read-Hall (SRH) centres lie at midgap with equal lifetimes τ_b; their own charge is neglected and their occupancy follows the carriers without delay. Interface levels exchange carriers with both bands. No dc current crosses the oxide, so in the dark the dc state is thermal equilibrium.

Potentials ψ are measured from the intrinsic level, V_T = kT/q and u = ψ/V_T. The gate voltage V excludes the work-function difference. Small signals vary as exp(iωt), and Y is current per unit area and unit gate voltage.

Let h be the spacing between nodes i and i+1, w the width of the box around node i, and Δ = u_{i+1} − u_i. With B(x) = x/(eˣ − 1), the Scharfetter-Gummel fluxes (current density over q) are

F_n = (D_n/h)[n_{i+1}B(Δ) − n_iB(−Δ)]
F_p = −(D_p/h)[p_{i+1}B(−Δ) − p_iB(Δ)].

The box equations are

w dn/dt = F_n(right) − F_n(left) − wR − S_n
w dp/dt = −F_p(right) + F_p(left) − wR − S_p
R = (np − n_i²)/[τ_b(n + p + 2n_i)].

S_n and S_p exist at the surface node only. They are sums of N r_n and N r_p over levels of density N per area, energy e·kT from midgap and occupancy f:

r_n = c_n[n_s(1 − f) − n₁f], n₁ = n_i eᵉ
r_p = c_p[p_s f − p₁(1 − f)], p₁ = n_i e⁻ᵉ
df/dt = r_n − r_p.

Levels below midgap are donors and those above are acceptors. Either way, a change δf changes the interface charge by −qNδf.

**The dc solution**

At equilibrium n = n_i eᵘ, p = n_i e⁻ᵘ and f = 1/(1 + exp(e − u_s)). Only Poisson's equation remains, with a tridiagonal Newton matrix. Limiting each update to one unit of u keeps the exponentials under control.

**Linearisation**

Write the disturbed densities with quasi-Fermi variables a, b and t, all zero at equilibrium:

n = n_i exp(u − a), p = n_i exp(b − u), f = 1/(1 + exp(e − u_s + t)).

With δu the change of potential, first order gives

δn = n(δu − a), δp = p(b − δu), δf = f(1 − f)(δu_s − t).

For transport, use B(−Δ) = e^Δ B(Δ). Then

n_iB(−Δ) = n_i exp(u_i − a_i + Δ)B(Δ) = n_i exp(u_{i+1})B(Δ) exp(−a_i),

where n_i is the node density on the left and the intrinsic density elsewhere. The flux factorises:

F_n = (D_n/h) n_i exp(u_{i+1})B(Δ)[exp(−a_{i+1}) − exp(−a_i)].

The bracket is zero at equilibrium, so varying the potential in the prefactor contributes nothing to first order. What remains is qF_n = −G_n V_T(a_{i+1} − a_i), with

G_n = qD_n n_i exp(u_{i+1})B(Δ)/(hV_T).

The same steps for holes give G_p = qD_p n_i exp(−u_{i+1})B(−Δ)/(hV_T).

For electron capture, the ratio of the forward to the backward rate is

n_s(1 − f)/(n₁f) = exp(u_s − a − e) exp(e − u_s + t) = exp(t − a).

The two rates are equal at equilibrium, hence r_n = c_n n_s(1 − f)(t − a) to first order. Likewise p_s f/[p₁(1 − f)] = exp(b − t) gives r_p = c_p p_s f(b − t). In the bulk, np = n_i² exp(b − a), so R is proportional to b − a. The corresponding conductances are

g_n = qNc_n n_s(1 − f)/V_T
g_p = qNc_p p_s f/V_T
g_R = qwn_i²/[τ_b(n + p + 2n_i)V_T].

From here on the small signals δu, a, b and t are expressed in volts (multiplied by V_T), and δu is written v. With

C_n = qwn/V_T, C_p = qwp/V_T, C_t = qNf(1 − f)/V_T,

the linear equations, where sums over j run over the neighbouring nodes, are

Σ_j(ε/h)(v − v_j) + C_n(v − a) + C_p(v − b) = 0
iωC_n(a − v) + Σ_jG_n(a − a_j) + g_R(a − b) = 0
iωC_p(b − v) + Σ_jG_p(b − b_j) + g_R(b − a) = 0
iωC_t(t − v_s) + g_n(t − a_s) + g_p(t − b_s) = 0.

At the surface the first row gains C_ox(v_s − 1) + ΣC_t(v_s − t), the second Σg_n(a_s − t) and the third Σg_p(b_s − t). All small signals vanish at the back contact.

Each row is Kirchhoff's current law at one node, the Poisson row after multiplication by iω. The linearised semiconductor is therefore a network of positive capacitors and conductors. The gate current gives

Y = iωC_ox(1 − v_s).

**Loss theorem**

Collect all small signals in a vector v, the conductors in K and the capacitors, including C_ox, in C. Both matrices are real and symmetric, and

(K + iωC)v = iωC_ox e_s,

where e_s selects the surface potential. Multiply from the left by the conjugate transpose of v. Since v†Cv is real, the real part is

Σ g|Δv|² = Re(iωC_ox v_s*) = ωC_ox Im v_s.

The admittance formula gives Re Y = ωC_ox Im v_s as well, so

Re Y = Σ g|Δv|² ≥ 0.

Each term assigns part of the measured conductance to one process at one place. The proof needs equilibrium. Under illumination or with a dc current the bracket in F_n is not zero, the derivative of its prefactor enters, and the matrix loses its symmetry. The Jacobian method survives, but neither the network nor the guarantee of positive conductance does.

**Where the digits go**

In inversion the example has p_s = 4.71×10¹⁸ cm⁻³ and a first spacing of 0.203 nm. With D_p/V_T = 450 cm²/Vs, the hole conductance between the first two nodes is about

qμ_p p_s/h = 1.60×10⁻¹⁹ × 450 × 4.71×10¹⁸/(2.03×10⁻⁸) ≈ 1.7×10¹⁰ S/cm².

A relative rounding error of 10⁻¹⁶ in a diagonal entry of K is then an error of order 1 µS/cm², which acts as a false leak to ground of either sign. The generation conductance that supplies the inversion layer is only 50 nS/cm². The false leak swamps it before factorisation begins.

The fault lies in forming these diagonal sums, so a scheme that avoids them cures it; in one dimension a recursion that combines series impedances from the back contact to the surface does so with potentials alone. The cure used here is to keep, for each conductor, the charge s that has passed through it, with current iωs. Let column k of B hold +1 and −1 at the ends of conductor k. Then

Cv + Bs = C_ox e_s
Bᵀv − iωs/g = 0.

A huge conductance now appears as a tiny number beside ±1, and no small conductance is added to it. Dividing charges by C_ox and setting ρ = ωC_ox/g turns the second row into Bᵀv − iρs = 0. Multiplying that row by 1/(1 + ρ) bounds its entries for the very weak conductors; the row scaling in the algorithm below does the same job, so the factor can be omitted there. What must be avoided is a pivot on the bare tiny iρ, which would eliminate s and rebuild the nodal matrix. Partial pivoting is the safe way to avoid it. An order by depth that eliminates the potentials of each node before its charges also gives the correct inversion-peak value without pivoting.

**Algorithm**

```
solve dc Poisson by Newton -> u, n, p, f
list capacitors (i, j, C) and conductors (i, j, g)
assemble C (with Cox at the surface node) and B
for each frequency:
    w   = 2*pi*frequency
    rho = w*Cox/g;  m = 1/(1 + rho)
    A   = [ C/Cox           B            ]
          [ diag(m)*B^T    -i*diag(m*rho)]
    rhs = 1 at the surface-potential row, else 0
    scale rows, then columns, by their largest entry
    factorise with partial pivoting; solve for v, s
    Y    = i*w*Cox*(1 - v_s)
    loss = |w*Cox*s|^2/g for each conductor
    compare sum(loss) with Re Y
```

With M free mesh nodes and K_t trap levels there are 3M + K_t potentials and 3M + 2K_t charges. For M = 247 and K_t = 60 that makes 801 + 861 = 1662 unknowns. Mesh nodes couple only to neighbours, and each trap couples only to the surface, so in depth order the work and storage grow linearly with M at fixed K_t. Frequencies are independent of one another. There is no time step, hence no limit on frequency from stability in time.

The final comparison detects a faulty solve. It cannot detect a wrong lifetime, a missing process or a reversed sign of an element, because the identity holds for any real values of C and g. A reversed C_t leaves Re Y positive, equal to the summed loss, and 9 % too high at the trap peak of the example; a reversed C_p does the same by 8 % at the inversion peak.

**Limit 1: quasi-static capacitance**

As ω → 0 every carrier and trap population follows the gate, and C must become dQ_G/dV. This can be found without a mesh. With field E, d(½εE²)/dψ = −ρ_c, where ρ_c is the charge density. Let y = u_s − u_B, with subscript B for the neutral bulk. Integration from there gives

½εE² = qV_T[p_B(e⁻ʸ + y − 1) + n_B(eʸ − y − 1)].

Then Q_s = −sgn(y)ε|E|, Q_G = −Q_s − Q_it and V = V_T y + Q_G/C_ox; differencing Q_G against V gives the capacitance. Here Q_it = qD_it[∫(1 − f)dE below midgap − ∫f dE above it] is the charge in the interface levels, for a uniform density D_it per eV.

The example is phosphorus-doped silicon with 10¹⁶ cm⁻³ donors in a 10 µm layer at 300 K, under 10 nm of SiO₂ (C_ox = 345.3 nF/cm²), with D_it = 10¹¹ cm⁻² eV⁻¹ and c_n = c_p = 10⁻⁸ cm³/s. At 10⁻⁶ Hz the network gives 318.94, 64.76 and 316.52 nF/cm² at +0.8, −0.3 and −1.5 V (accumulation, depletion and inversion). The closed form, with a continuum of traps, gives 318.86, 64.76 and 316.45. The largest difference is 0.02 %.

**Limit 2: trap conductance in depletion**

Suppose holes are negligible and electrons reach the surface without loss, so that a_s ≈ 0. A level is then C_t in series with g_n, and C_t/g_n = fτ with τ = 1/(c_n n_s). Its admittance is iωC_t/(1 + iωfτ), with real part over ω equal to C_tωτf/(1 + ω²τ²f²). For a uniform density, N = D_it dE with E in eV, and f(1 − f)dE/V_T = |df|. Hence

G_p/ω = qD_it ∫₀¹ ωτf/(1 + ω²τ²f²) df = qD_it ln(1 + ω²τ²)/(2ωτ).

The maximum is 0.4024 qD_it at ωτ = 1.980. To compare with it, the oxide must first be removed from Y:

G_p = Re[1/(1/Y − 1/(iωC_ox))].

At −0.3 V, n_s = 1.347×10¹² cm⁻³, so τ = 74.26 µs. The network peak is 6.447 nF/cm² at 4.244 kHz, which returns

D_it = 6.447×10⁻⁹/(0.4024 × 1.602×10⁻¹⁹) = 1.00×10¹¹ cm⁻² eV⁻¹
τ = 1.980/(2π × 4244 Hz) = 74.3 µs.

Electron exchange with the traps carries 99.996 % of the loss there, which supports a_s ≈ 0. The extraction holds within 1 % from −0.2 to −0.4 V. At −0.5 V, where the surface is just past midgap and holes are no longer negligible, it overstates D_it by 21 % and returns about half of 1/(c_n n_s).

At 1 MHz the network gives 0.224 nF/cm² and the formula 0.211. The layer resistance accounts for the excess. It is R_s ≈ L/(qμ_nN_d) = 5.2×10⁻⁴ Ω cm². The silicon side has 63.7 nF/cm² once the oxide is removed from the total of 53.8, so R_s adds ωC²R_s ≈ 0.013 nF/cm². That is only 0.2 % of the peak, but 6 % of the local value.

The linearisation itself was tested by integrating the nonlinear box equations in time under a 1 mV sine at the peak frequency. The Fourier component of the gate charge gives C = 60.063 and G/ω = 4.400 nF/cm²; the linear solve gives 60.064 and 4.400. This G/ω still includes the oxide, which is why it is below 6.447.

**Limit 3: minority carriers in inversion**

For the lifetime and temperature of the example, the inversion layer receives holes mainly by generation near the plane where n = p. There u ≈ E_i x/V_T, with E_i the local field, and summing g_R over the boxes gives

g = (qn_i/τ_bV_T) ∫dx/(2 + 2cosh u) = qn_i/(τ_bE_i),

because ∫du/(2 + 2cosh u) = 1. This requires the field to change little over a few V_T, and centres at midgap: for centres e·kT from midgap the integral is ∫du/(2cosh u + 2cosh e) = e/sinh e, and an offset of 0.1 eV lowers the peak found below from 23.4 to 4.1 mHz. With E_i = 0.0320 MV/cm and τ_b = 1 µs, g = 50.0 nS/cm².

Let C₁ be the oxide in series with the inversion layer, approximately the low-frequency capacitance, and C_d = ε/W the depletion capacitance. Here W = 321.4 nm is the missing electron charge divided by qN_d, so C_d = 32.2 nF/cm². The inversion layer connects to the gate through C₁ and to the bulk through g and C_d in parallel. Its response is iωC₁/[g + iω(C₁ + C_d)], and therefore

G/ω = ωgC₁²/[g² + ω²(C₁ + C_d)²].

The maximum is C₁²/[2(C₁ + C_d)] at ω = g/(C₁ + C_d). The numbers are

f = 50.0/[2π(316.4 + 32.2)] Hz = 22.8 mHz
height = 316.4²/(2 × 348.6) = 143.6 nF/cm².

The full solution gives 23.4 mHz and 143.2 nF/cm². With the exact sum of g_R over the depletion layer, 50.5 nS/cm², and the diffusion path described next, the same formula gives 23.4 mHz. Bulk SRH carries 98.5 % of the loss and hole transport 1.5 %. The second share is diffusion from the back contact, of conductance qμ_p p_B/(L − W) ≈ 0.74 nS/cm² with p_B = 10⁴ cm⁻³. It also explains why a tenfold lifetime, all else fixed, lowers the peak to 2.65 mHz and not 2.34 mHz: only the SRH part scales, and (5.00 + 0.74)/(50.0 + 0.74) = 0.113, the computed ratio. This share belongs to the thin 10 µm layer: on a 500 µm substrate the diffusion length √(D_pτ_b) = 34 µm takes the place of L − W, and the ratio is 0.101. Generation does not dominate in general: in the 10 µm layer the SRH share of the hole supply falls to 40 % at τ_b = 100 µs, and to about a third at 400 K with τ_b = 1 µs; on the 500 µm substrate the two shares are 97 % and about 80 %.

At 1 Hz the capacitance is already 30.2 nF/cm², near its high-frequency value of 30.06. For these parameters an ac sweep at 1 kHz shows no return towards C_ox in inversion: the capacitance passes a shallow minimum of 30.05 nF/cm² near −1.3 V and gains only 0.3 % by −3 V (there the Boltzmann surface density is twice the valence-band density of states, taken as 2.7×10¹⁹ cm⁻³; Fermi-Dirac statistics give 0.24 %). C_ox in series with ε/W gives 29.48, which is 2 % low. A fixed sheet of holes is pressed closer to the oxide when the field rises, and this shortens the effective W. If the field falls from E_s to E_d across the layer, the potential it adds is 2V_T ln[(E_s + E_d)/(2E_d)]. Differentiating at fixed E_s − E_d, with E_s ≈ 0.20 and E_d ≈ 0.05 MV/cm, gives a shortening of about 6 nm and C ≈ 30.0 nF/cm².

**Against a real capacitor**

The parameters are rough typical values. D_it is high for a well-annealed thermal oxide, where about 10¹⁰ is attainable, and 1 µs is short for good silicon. Of the assumptions sized here, the one that matters most for trap extraction is a uniform surface potential. Fluctuations with a standard deviation of 2kT/q, a rough figure, lower the peak factor from 0.4024 to 0.237. Dividing by 0.4024 would then understate D_it by 41 %. In inversion, quantum displacement of the holes lowers the low-frequency capacitance by roughly 5 % of C_ox (4 to 6 % for confinement masses from 0.5 to 0.2 electron masses) and the high-frequency value far less, and the first degeneracy correction to the surface hole density is 6 %. Fermi-Dirac statistics lower the low-frequency capacitance by only 0.3 %, both at −1.5 V and in accumulation at +0.8 V. These figures use N_v = 2.7×10¹⁹ and N_c = 2.8×10¹⁹ cm⁻³; the older value N_v = 1.04×10¹⁹ cm⁻³ roughly doubles the two inversion figures. Un-ionised phosphorus is 0.4 %. At −1.5 V the oxide field of 0.63 MV/cm is far below breakdown, roughly 10 MV/cm, and the estimated tunnelling probability is below 10⁻⁴⁰; at −3 V the field is 2.1 MV/cm and the probability about 10⁻⁴⁰. Warming from 300 to 310 K multiplies n_i by 2.1 at fixed gap and by 2.2 once the shrinking gap of silicon is included; the inversion peak frequency then rises by about 2.3. Border traps and holes supplied from beyond the gate edge are left out and have not been sized.

**Failure modes**

- A negative conductance about an equilibrium state signals a sign error or rounding, since the model forbids it. Compare Re Y with the summed loss: if both are negative and agree, a conductor has the wrong sign. A positive value does not exclude a sign error in a capacitor, nor in a conductor that carries little of the loss: a reversed G_n, G_p or g_p changes Re Y by less than 0.1 % at both peaks of the example.
- Trap levels spaced widely compared with kT leave gaps between their f(1 − f) bells, and the conductance then depends on where the Fermi level falls among them. The spacing here is 0.72kT.
- The mesh must resolve both the inversion layer and the depletion edge. The quasi-static comparison tests the depletion edge only at biases where the edge sets the capacitance. In strong inversion it is blind to the edge: a 90 nm spacing there shifts the high-frequency capacitance by 2 % and leaves the quasi-static value within 0.02 %, so the high-frequency value needs its own mesh refinement.
- If the SRH centres cannot follow the signal, their occupancy needs its own unknown, as the interface levels have. This happens in the example. With a capture coefficient of 10⁻⁸ cm³/s, τ_b = 1 µs means 10¹⁴ centres per cm³. With their dc charge still neglected, their occupancy unknown leaves both conductance peaks unchanged within 0.03 %, but it raises the inversion G/ω by 22 % at 100 Hz and doubles it at 1 kHz. With 10⁻⁷ cm³/s the rise is below 1 % at 100 Hz and about 20 % at 1 kHz. The dc charge of 10¹⁴ acceptor-type centres, 1 % of the doping, lowers the trap peak frequency by 2 % and raises the inversion peak frequency by 0.5 % at the same V.

The numerical output below lists the capacitance and loss at further frequencies.

Computed results

```
Temperature 300 K, kT/q 25.852 mV, n_i 1.0e+10 cm^-3
P doping 1.0e+16 cm^-3, layer 10 um, oxide 10 nm
Dit 1.0e+11 cm^-2 eV^-1, c_n = c_p 1.0e-08 cm^3/s
Bulk lifetime 1.0 us, mobilities 1200, 450 cm2/Vs
Mesh nodes 247, first spacing 0.203 nm, trap levels 60
Cox 345.31 nF/cm2
accumulation: V +0.8 V, band bending +0.1621 V
  C at 1e-6 Hz 318.936, closed-form dQ/dV 318.861 nF/cm2
depletion: V -0.3 V, band bending -0.2304 V
  C at 1e-6 Hz 64.760, closed-form dQ/dV 64.758 nF/cm2
inversion: V -1.5 V, band bending -0.8734 V
  C at 1e-6 Hz 316.521, closed-form dQ/dV 316.448 nF/cm2
Depletion n_s 1.347e+12 cm^-3, trap time 1/(c_n n_s) 74.26 us
  1e+02 Hz: C 64.753, Gp/w 0.3734 nF/cm2
  1e+03 Hz: C 64.096, Gp/w 3.3818 nF/cm2
  1e+04 Hz: C 57.109, Gp/w 5.3662 nF/cm2
  1e+05 Hz: C 54.152, Gp/w 1.3209 nF/cm2
  1e+06 Hz: C 53.808, Gp/w 0.2241 nF/cm2
Gp/w peak 6.447 nF/cm2 at 4.244 kHz
Continuum peak: omega*tau 1.980, height/(q Dit) 0.4024
Recovered Dit 1.000e+11 cm^-2 eV^-1, time 74.26 us
Largest curve difference 0.203 % of peak
1 mV transient at peak: C 60.0631, G/w 4.3998 nF/cm2
Linear solve at peak:   C 60.0643, G/w 4.4002 nF/cm2
  inversion 1e-04 Hz: C 316.516, G/w 1.2238 nF/cm2
  inversion 1e-02 Hz: C 272.307, G/w 103.4923 nF/cm2
  inversion 1e-01 Hz: C 44.941, G/w 63.5690 nF/cm2
  inversion 1e+00 Hz: C 30.218, G/w 6.7015 nF/cm2
  inversion 1e+02 Hz: C 30.061, G/w 0.0671 nF/cm2
  inversion 1e+06 Hz: C 30.061, G/w 0.0029 nF/cm2
Depletion width 321.4 nm, series estimate 29.479 nF/cm2
Field where n = p 0.0320 MV/cm, at depth 114.4 nm
Generation conductance 50.046 nS/cm2
Inversion G/w peak 143.23 nF/cm2 at 23.407 mHz; estimate 22.844 mHz
Same peak with tenfold lifetime 2.647 mHz
Loss shares % at depletion peak: electron transport 0.001, hole transport 0.000,
  bulk SRH 0.000, trap-electron 99.996, trap-hole 0.002; sum error 9.4e-15
Loss shares % at inversion peak: electron transport 0.000, hole transport 1.455,
  bulk SRH 98.545, trap-electron 0.000, trap-hole 0.000; sum error 6.4e-15
Inversion-peak G: mixed 21.0650, nodal -0.2274 nS/cm2
Neglected: un-ionised P 0.40 %
Inversion p_s 4.71e+18 cm^-3, first degeneracy correction 6.2 %
Quantum shift 1.58 nm, about 5.3 % of Cox
Oxide field 0.627 MV/cm, log10 tunnelling probability -47.0
Potential fluctuations of 2 kT/q: peak height/(q Dit) 0.2370 at omega*tau 2.426
n_i factor for 300 to 310 K 2.11
```
